# Separating leakage from pumped charge with two gate frequencies: verification in Python

```python
"""Two-frequency separation of leakage and pumped charge.
Result under test: I(f) = I_leak + f*Q, hence
Q = (I2-I1)/(f2-f1), I_leak = (f2*I1-f1*I2)/(f2-f1).
I: mean substrate current, f: gate frequency, Q: charge pumped per cycle.
A trap-kinetics simulation tests when Q is independent of frequency.
Lengths are in cm, energies in eV, times in s, currents in A, unless named.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid

q = const.e
k_ev = const.k / q
temperature = 300.0
kT = k_ev * temperature
f_low, f_high = 1.0e5, 1.0e6
i_low, i_high = 1.4e-9, 5.0e-9


def separate(current_low, current_high):
    """Solve the two current equations for leakage and charge."""
    matrix = np.array([[1.0, f_low], [1.0, f_high]])
    return np.linalg.solve(matrix, [current_low, current_high])


leak, charge = separate(i_low, i_high)
assert np.isclose(charge, (i_high - i_low) / (f_high - f_low), rtol=1e-10)
assert np.isclose(leak, (f_high*i_low - f_low*i_high) / (f_high - f_low),
                  rtol=1e-10)
assert abs(leak - 1.0e-9) < 1e-15 and abs(charge - 4.0e-15) < 1e-21

# Worst rounding errors: enumerate all corners of the reading intervals.
reading_error = 0.05e-9
corners = np.array([separate(i_low + a*reading_error, i_high + b*reading_error)
                    for a, b in itertools.product((-1, 1), repeat=2)])
leak_error, charge_error = np.max(np.abs(corners - [leak, charge]), axis=0)
assert np.isclose(charge_error, 2*reading_error/(f_high-f_low), rtol=1e-7)
assert np.isclose(leak_error, reading_error*(f_high+f_low)/(f_high-f_low),
                  rtol=1e-7)

# Rough parameters of a silicon transistor with a TiO2/SiO2 stack.
area = 1.0e-7
channel_length = 1.0e-4
mobility = 200.0
doping, n_i = 5.0e17, 1.0e10
cross_section, v_thermal = 1.0e-15, 1.0e7
capture = cross_section * v_thermal
eps0_cm = const.epsilon_0 / 100.0
eps_si = 11.7 * eps0_cm
sio2_nm, tio2_nm, k_sio2, k_tio2 = 1.0, 10.0, 3.9, 40.0
eot_nm = sio2_nm + tio2_nm * k_sio2 / k_tio2
c_ox = k_sio2 * eps0_cm / (eot_nm * 1e-7)
v_fb, v_bottom, v_top = -0.9, -1.3, 0.9
edge = 20.0e-9

# Equilibrium surface potential, including accumulation and inversion.
psi_grid = np.linspace(-0.3, 1.3, 32001)
u = psi_grid / kT
shape = (np.exp(-u) + u - 1) + (n_i/doping)**2*(np.exp(u) - u - 1)
surface_charge = np.sign(u)*np.sqrt(2*eps_si*q*kT*doping*np.maximum(shape, 0))
gate_grid = v_fb + psi_grid + surface_charge/c_ox
assert np.all(np.diff(gate_grid) > 0)


def surface_potential(gate):
    return np.interp(gate, gate_grid, psi_grid)


psi_threshold = 2*kT*np.log(doping/n_i)
v_threshold = np.interp(psi_threshold, psi_grid, gate_grid)


def active_window(edge_time, temp=temperature, intrinsic=n_i):
    emission_time = edge_time*(v_threshold-v_fb)/(v_top-v_bottom)
    return -2*k_ev*temp*(np.log(capture*intrinsic*emission_time)
                         + np.euler_gamma)


window = active_window(edge)
pumped_density = charge/(q*area)
d_it = pumped_density/window
trap_energy = np.linspace(-0.54, 0.54, 271)  # measured from midgap
emit_n = capture*n_i*np.exp(trap_energy/kT)
emit_p = capture*n_i*np.exp(-trap_energy/kT)


def simulate_charge(frequency, edge_time, density_cap=np.inf):
    """Return hole and electron charge per period from trap rate equations."""
    count = 1000
    mid = (np.arange(count)+0.5)/count
    rise = v_bottom + (v_top-v_bottom)*mid
    plateau = 0.5/frequency-edge_time
    gate = np.concatenate(([v_bottom], rise, [v_top], rise[::-1]))
    steps = np.concatenate(([plateau], np.full(count, edge_time/count),
                            [plateau], np.full(count, edge_time/count)))
    psi = surface_potential(gate)
    electrons = np.minimum(n_i**2/doping*np.exp(psi/kT), density_cap)
    holes = np.minimum(doping*np.exp(-psi/kT), density_cap)
    filled = np.zeros_like(trap_energy)
    for _ in range(2):
        start = filled.copy()
        hole_number = np.zeros_like(filled)
        electron_number = np.zeros_like(filled)
        for n, p, dt in zip(electrons, holes, steps):
            gain = capture*n + emit_p
            rate = gain + emit_n + capture*p
            steady = gain/rate
            decay = -np.expm1(-rate*dt)
            filled_time = steady*dt + (filled-steady)*decay/rate
            empty_time = dt-filled_time
            hole_number += capture*p*filled_time - emit_p*empty_time
            electron_number += capture*n*empty_time - emit_n*filled_time
            filled = filled + (steady-filled)*decay
    assert np.max(np.abs(filled-start)) < 1e-8
    factor = q*area*d_it
    return (factor*trapezoid(hole_number, trap_energy),
            factor*trapezoid(electron_number, trap_energy))


q_sim_low, electron_low = simulate_charge(f_low, edge)
q_sim_high, electron_high = simulate_charge(f_high, edge)
assert np.isclose(q_sim_low, electron_low, rtol=1e-5)
assert np.isclose(q_sim_high, electron_high, rtol=1e-5)
assert np.isclose(q_sim_low, q_sim_high, rtol=1e-3)
# The analytic window treats turn-on and turn-off of capture as abrupt.
assert np.isclose(q_sim_high, charge, rtol=0.05)

# Capping both carrier densities tests sensitivity to degenerate plateaus.
q_capped, _ = simulate_charge(f_high, edge, density_cap=1.0e19)
cap_change = q_capped/q_sim_high-1
assert abs(cap_change) < 0.01

# Edges that stretch with the period violate the constant-charge condition.
q_stretched, _ = simulate_charge(f_low, edge*f_high/f_low)
stretch_change = q_stretched-q_sim_high
stretch_formula = -q*area*d_it*2*kT*np.log(f_high/f_low)
# Capture boundaries also move slightly, beyond the logarithmic estimate.
assert np.isclose(stretch_change, stretch_formula, rtol=0.10)
leak_stretched, charge_stretched = separate(leak+f_low*q_stretched,
                                            leak+f_high*q_sim_high)
bias_factor = f_low*f_high/(f_high-f_low)
assert np.isclose(leak_stretched-leak, bias_factor*stretch_change, rtol=1e-7)
assert np.isclose(charge_stretched,
                  (f_high*q_sim_high-f_low*q_stretched)/(f_high-f_low),
                  rtol=1e-7)

# Leakage is strongest in accumulation and decays with gate voltage.
leak_plateau = 2*leak
leak_voltage = 0.15


def mean_leakage(frequency):
    period = 1/frequency
    time = np.linspace(0, period, 200001)
    corners_t = [0, period/2-edge, period/2, period-edge, period]
    gate = np.interp(time, corners_t,
                     [v_bottom, v_bottom, v_top, v_top, v_bottom])
    current = leak_plateau*np.exp(-(gate-v_bottom)/leak_voltage)
    return trapezoid(current, time)/period


leak_mean_low, leak_mean_high = mean_leakage(f_low), mean_leakage(f_high)
recovered_leak, recovered_charge = separate(
    leak_mean_low+f_low*q_sim_low, leak_mean_high+f_high*q_sim_high)
edge_charge = (leak_mean_high-leak_mean_low)/(f_high-f_low)
edge_formula = leak_plateau*edge*(2*leak_voltage/(v_top-v_bottom)-1)
assert np.isclose(edge_charge, edge_formula, rtol=0.01)
assert np.isclose(recovered_leak, leak, rtol=0.005)
assert np.isclose(recovered_charge, q_sim_high+edge_charge, rtol=0.001)

# Slow traps: tunnelling time rises exponentially with depth in SiO2.
barrier_ev, mass_ratio = 3.1, 0.5
tunnel_nm = const.hbar/(2*np.sqrt(2*mass_ratio*const.m_e*barrier_ev*q))*1e9
tau0 = 1.0e-10
slow_density = 1.0e18


def filled_depth(frequency):
    duration = 0.5/frequency-edge
    return quad(lambda x: -np.expm1(-duration/tau0*np.exp(-x/tunnel_nm)),
                0, 3, epsabs=1e-10, limit=200)[0]


depth_low, depth_high = filled_depth(f_low), filled_depth(f_high)
duration_ratio = (0.5/f_low-edge)/(0.5/f_high-edge)
assert np.isclose(depth_low-depth_high, tunnel_nm*np.log(duration_ratio),
                  rtol=1e-4)
assert depth_low < sio2_nm
slow_scale = q*area*slow_density*window*1e-7
slow_extra = slow_scale*(depth_low-depth_high)
leak_slow, charge_slow = separate(leak+f_low*(charge+slow_extra),
                                  leak+f_high*charge)
assert np.isclose(leak_slow-leak, bias_factor*slow_extra, rtol=1e-7)
f_mid = np.sqrt(f_low*f_high)
mid_extra = slow_scale*(filled_depth(f_mid)-depth_high)
mid_residual = leak+f_mid*(charge+mid_extra)-(leak_slow+f_mid*charge_slow)

# Other size estimates for the example.
psi_top = surface_potential(v_top)
sio2_field = (v_top-v_fb-psi_top)/(eot_nm*1e-7)/1e6
tio2_field = sio2_field*k_sio2/k_tio2
trap_shift = charge/area/c_ox
transit = (channel_length/2)**2/(mobility*kT)
hot_temperature, gap_ev = 350.0, 1.12
hot_ni = n_i*(hot_temperature/temperature)**1.5*np.exp(
    -gap_ev/(2*k_ev)*(1/hot_temperature-1/temperature))
hot_window = active_window(edge, hot_temperature, hot_ni)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Lower frequency", f_low/1e3, "kHz", 0)
show("Higher frequency", f_high/1e3, "kHz", 0)
show("Current at lower frequency", i_low*1e9, "nA", 1)
show("Current at higher frequency", i_high*1e9, "nA", 1)
show("Current difference", (i_high-i_low)*1e9, "nA", 1)
show("Frequency difference", (f_high-f_low)/1e3, "kHz", 0)
show("Extracted charge per cycle", charge*1e15, "fC")
show("Extracted leakage", leak*1e9, "nA")
show("Pumped current, lower frequency", f_low*charge*1e9, "nA")
show("Pumped current, higher frequency", f_high*charge*1e9, "nA")
show("Uncorrected I/f, lower frequency", i_low/f_low*1e15, "fC", 1)
show("Uncorrected I/f, higher frequency", i_high/f_high*1e15, "fC", 1)
show("Assumed reading error", reading_error*1e9, "nA")
show("Worst charge error", charge_error*1e15, "fC")
show("Worst leakage error", leak_error*1e9, "nA")
show("Gate area", area*1e8, "um2", 1)
show("SiO2 and TiO2 thicknesses", sio2_nm, f"nm and {tio2_nm:.1f} nm", 1)
show("Equivalent oxide thickness", eot_nm, "nm")
show("Temperature", temperature, "K", 0)
show("Gate low level", v_bottom, "V", 1)
show("Gate high level", v_top, "V", 1)
show("Flat-band and threshold", v_fb, f"V and {v_threshold:.3f} V")
show("Edge time", edge*1e9, "ns", 1)
show("Electrons per cycle", charge/q, "(number)", 0)
print(f"Pumped trap density: {pumped_density:.3e} cm^-2")
show("Active energy window", window, "eV")
print(f"Mean interface trap density: {d_it:.3e} cm^-2 eV^-1")
show("Leakage density", leak/area*1e3, "mA/cm2", 2)
show("Simulated charge, lower frequency", q_sim_low*1e15, "fC", 4)
show("Simulated charge, higher frequency", q_sim_high*1e15, "fC", 4)
show("Leakage recovered from simulation", recovered_leak*1e9, "nA", 4)
show("Charge recovered from simulation", recovered_charge*1e15, "fC", 4)
show("Edge leakage charge in slope", edge_charge*1e15, "fC", 4)
show("Stretched-edge charge at 100 kHz", q_stretched*1e15, "fC")
show("Apparent leakage, stretched edges", leak_stretched*1e9, "nA")
show("Apparent charge, stretched edges", charge_stretched*1e15, "fC")
print(f"Assumed slow-trap density: {slow_density:.1e} cm^-3 eV^-1")
show("Tunnelling decay length", tunnel_nm, "nm", 4)
show("Slow-trap depth at 100 kHz", depth_low, "nm")
show("Slow-trap depth at 1 MHz", depth_high, "nm")
show("Extra slow-trap charge at 100 kHz", slow_extra*1e15, "fC")
show("Apparent leakage with slow traps", leak_slow*1e9, "nA")
show("Apparent charge with slow traps", charge_slow*1e15, "fC")
show("Third test frequency", f_mid/1e3, "kHz", 1)
show("Linear-model current there", (leak+f_mid*charge)*1e9, "nA")
show("Slow-trap deviation from line there", mid_residual*1e9, "nA", 4)
show("Charge change with capped carriers", cap_change*100, "%", 4)
show("Trap-induced voltage shift", trap_shift*1e3, "mV", 1)
show("Half-channel diffusion time", transit*1e9, "ns")
show("SiO2 field at high level", sio2_field, "MV/cm", 2)
show("TiO2 field at high level", tio2_field, "MV/cm", 2)
show("Energy window at 350 K", hot_window, "eV")
show("Estimated charge change at 350 K", (hot_window/window-1)*100, "%", 1)
print("success")
```

Output:

```
Lower frequency: 100 kHz
Higher frequency: 1000 kHz
Current at lower frequency: 1.4 nA
Current at higher frequency: 5.0 nA
Current difference: 3.6 nA
Frequency difference: 900 kHz
Extracted charge per cycle: 4.000 fC
Extracted leakage: 1.000 nA
Pumped current, lower frequency: 0.400 nA
Pumped current, higher frequency: 4.000 nA
Uncorrected I/f, lower frequency: 14.0 fC
Uncorrected I/f, higher frequency: 5.0 fC
Assumed reading error: 0.050 nA
Worst charge error: 0.111 fC
Worst leakage error: 0.061 nA
Gate area: 10.0 um2
SiO2 and TiO2 thicknesses: 1.0 nm and 10.0 nm
Equivalent oxide thickness: 1.975 nm
Temperature: 300 K
Gate low level: -1.3 V
Gate high level: 0.9 V
Flat-band and threshold: -0.900 V and 0.240 V
Edge time: 20.0 ns
Electrons per cycle: 24966 (number)
Pumped trap density: 2.497e+11 cm^-2
Active energy window: 0.683 eV
Mean interface trap density: 3.657e+11 cm^-2 eV^-1
Leakage density: 10.00 mA/cm2
Simulated charge, lower frequency: 4.0232 fC
Simulated charge, higher frequency: 4.0232 fC
Leakage recovered from simulation: 1.0000 nA
Charge recovered from simulation: 3.9887 fC
Edge leakage charge in slope: -0.0345 fC
Stretched-edge charge at 100 kHz: 3.375 fC
Apparent leakage, stretched edges: 0.928 nA
Apparent charge, stretched edges: 4.095 fC
Assumed slow-trap density: 1.0e+18 cm^-3 eV^-1
Tunnelling decay length: 0.0784 nm
Slow-trap depth at 100 kHz: 0.893 nm
Slow-trap depth at 1 MHz: 0.710 nm
Extra slow-trap charge at 100 kHz: 0.201 fC
Apparent leakage with slow traps: 1.022 nA
Apparent charge with slow traps: 3.978 fC
Third test frequency: 316.2 kHz
Linear-model current there: 2.265 nA
Slow-trap deviation from line there: 0.0167 nA
Charge change with capped carriers: -0.0000 %
Trap-induced voltage shift: 22.9 mV
Half-channel diffusion time: 0.484 ns
SiO2 field at high level: 3.71 MV/cm
TiO2 field at high level: 0.36 MV/cm
Energy window at 350 K: 0.596 eV
Estimated charge change at 350 K: -12.7 %
success
```
